# Finding a Ferroelectric Superlattice Period from Adjacent X-ray Peaks: verification in Python

```python
# Result under test: L = wavelength / (2 * difference of sin(theta)).
# L is the A+B bilayer period; theta is half the scattering angle.
# The difference is between consecutive orders in specular reflection.
# Independent road: add waves from all cell planes and locate the peaks.
# Lengths are in nm; scattering amplitudes are relative model values.
import numpy as np
from scipy.constants import physical_constants
from scipy.signal import find_peaks

wavelength = 0.154
sine_gap = 0.010
period = wavelength / (2 * sine_gap)
repeats = 20
amp_a, amp_b = 4.0, 1.0
step = 5e-6
sines = np.arange(0.155, 0.215 + step / 2, step)
box_points = 101


def plane_positions(n_a, c_a, n_b, c_b):
    """Build the plane list cell by cell, and return the true period."""
    cells = [(c_a, amp_a)] * n_a + [(c_b, amp_b)] * n_b
    lengths = np.array([cell[0] for cell in cells] * repeats)
    amplitudes = np.array([cell[1] for cell in cells] * repeats)
    heights = np.concatenate(([0.0], np.cumsum(lengths)[:-1]))
    return heights, amplitudes, n_a * c_a + n_b * c_b


def intensity(s, heights, amplitudes):
    q = 4 * np.pi * np.asarray(s) / wavelength
    return np.abs(np.exp(1j * np.outer(q, heights)) @ amplitudes) ** 2


def visible_peaks(raw):
    """Average over instrumental resolution, then find prominent peaks."""
    smooth = np.convolve(raw, np.ones(box_points) / box_points, mode="same")
    smooth /= smooth.max()
    index, _ = find_peaks(smooth, prominence=0.012)
    return sines[index], smooth[index]


def gap_of_two_strongest(raw):
    positions, strengths = visible_peaks(raw)
    strongest = positions[np.argsort(strengths)[-2:]]
    return abs(strongest[1] - strongest[0])


# Main stack: measured peak spacing against its constructed thickness.
z, amp, true_period = plane_positions(10, 0.410, 9, 0.400)
raw = intensity(sines, z, amp)
positions, strengths = visible_peaks(raw)
measured_gap = gap_of_two_strongest(raw)
measured_period = wavelength / (2 * measured_gap)
assert abs(measured_period / true_period - 1) < 0.005
assert abs(period / true_period - 1) < 1e-10

# One order is nearly absent, so one visible gap is doubled.
assert len(positions) == 4
visible_gaps = np.diff(positions)
wide_gap = visible_gaps.max()
false_period = wavelength / (2 * wide_gap)
assert abs(false_period / true_period - 0.5) < 0.005
orders = np.arange(16, 22)
order_sines = orders * wavelength / (2 * true_period)
order_strengths = intensity(order_sines, z, amp)
order_strengths /= order_strengths.max()
assert order_strengths[1] < 0.01 < order_strengths[0]

# Same period, different division; then a different period.
z2, amp2, period2 = plane_positions(5, 0.420, 14, 0.400)
measured2 = wavelength / (2 * gap_of_two_strongest(intensity(sines, z2, amp2)))
assert abs(measured2 / period2 - 1) < 0.01
z3, amp3, period3 = plane_positions(5, 0.410, 6, 0.400)
measured3 = wavelength / (2 * gap_of_two_strongest(intensity(sines, z3, amp3)))
assert abs(measured3 / period3 - 1) < 0.01

# Fringes of the whole film, read from minima of the unsmoothed intensity.
between = (sines > 0.1905) & (sines < 0.1995)
minima, _ = find_peaks(-raw[between])
fringe_gap = np.median(np.diff(sines[between][minima]))
fringe_formula = wavelength / (2 * repeats * true_period)
assert abs(fringe_gap / fringe_formula - 1) < 0.02

# Refraction: internal Bragg condition followed by Snell's law.
electron_density = 1700.0  # electrons per nm^3, rough titanate scale
radius = physical_constants["classical electron radius"][0] * 1e9
delta = radius * wavelength**2 * electron_density / (2 * np.pi)
s_pair = np.array([19, 20]) * wavelength / (2 * period)
theta_inside = np.arcsin(s_pair / (1 - delta))
theta_outside = np.arccos((1 - delta) * np.cos(theta_inside))
outside_gap = np.diff(np.sin(theta_outside))[0]
gap_change = outside_gap - np.diff(s_pair)[0]
gap_formula = -delta * np.diff(s_pair)[0] / np.prod(s_pair)
assert abs(gap_change / gap_formula - 1) < 0.01
refraction_error = wavelength / (2 * outside_gap) - period

# Reading interval and other rough error scales.
# The thermal term is ordinary expansion only. In a ferroelectric layer
# polarized along the normal, spontaneous strain falls on heating, which
# can outweigh this term and reverse the sign of the period change.
low_period = wavelength / (2 * 0.0105)
high_period = wavelength / (2 * 0.0095)
wavelength_spread = 0.0025
expansion = 1e-5
temperature_change = 100.0
spread_error = period * wavelength_spread
thermal_error = period * expansion * temperature_change
reading_error = max(period - low_period, high_period - period)
assert reading_error > max(abs(refraction_error), spread_error, thermal_error)

print(f"Wavelength: {wavelength:.3f} nm")
print(f"Given difference in sin(theta): {sine_gap:.3f} (dimensionless)")
print(f"Bilayer period: {period:.2f} nm = {10 * period:.1f} angstrom")
print("Model bilayer: 10 cells of 0.410 nm + 9 cells of 0.400 nm")
print(f"Relative scattering amplitudes A, B: {amp_a:.0f}, {amp_b:.0f}")
print(f"Number of bilayers: {repeats}")
print(f"Constructed model period: {true_period:.3f} nm")
print(f"Resolution width in sin(theta): {box_points * step:.6f}")
print(f"Measured adjacent peak gap: {measured_gap:.6f} (dimensionless)")
print(f"Period from measured model peaks: {measured_period:.3f} nm")
for m, s, strength in zip(orders, order_sines, order_strengths):
    angle = 2 * np.degrees(np.arcsin(s))
    print(f"Order {m}: sin(theta) {s:.3f}, 2theta {angle:.2f} deg, "
          f"relative intensity {strength:.4f}")
print("Visible peak sines:", ", ".join(f"{s:.5f}" for s in positions))
print(f"Gap across nearly missing order: {wide_gap:.5f} (dimensionless)")
print(f"False period from that gap: {false_period:.3f} nm")
print("Second stack: 5 cells of 0.420 nm + 14 cells of 0.400 nm")
print(f"Second stack true, measured period: {period2:.3f}, {measured2:.3f} nm")
print("Third stack: 5 cells of 0.410 nm + 6 cells of 0.400 nm")
print(f"Third stack true, measured period: {period3:.3f}, {measured3:.3f} nm")
print(f"Whole-film thickness: {repeats * true_period:.1f} nm")
print(f"Whole-film fringe gap: {fringe_gap:.6f} (dimensionless)")
print(f"Period range for gaps 0.0105 to 0.0095: "
      f"{low_period:.2f} to {high_period:.2f} nm")
print(f"Largest reading error: {reading_error:.2f} nm")
print(f"Rough electron density: {electron_density:.0f} per nm^3")
print(f"Refraction decrement delta: {delta:.2e} (dimensionless)")
print(f"Gap change from refraction, orders 19-20: {gap_change:.2e}")
print(f"Period error from refraction: {refraction_error:.4f} nm")
print(f"Rough relative wavelength spread: {100 * wavelength_spread:.2f} percent")
print(f"Period error from wavelength spread: {spread_error:.4f} nm")
print(f"Rough thermal expansion: {expansion:.1e} per K")
print(f"Temperature change considered: {temperature_change:.0f} K")
print(f"Period change from ordinary expansion alone: {thermal_error:.4f} nm")
print("PASS")
```

Printed output:

```
Wavelength: 0.154 nm
Given difference in sin(theta): 0.010 (dimensionless)
Bilayer period: 7.70 nm = 77.0 angstrom
Model bilayer: 10 cells of 0.410 nm + 9 cells of 0.400 nm
Relative scattering amplitudes A, B: 4, 1
Number of bilayers: 20
Constructed model period: 7.700 nm
Resolution width in sin(theta): 0.000505
Measured adjacent peak gap: 0.009995 (dimensionless)
Period from measured model peaks: 7.704 nm
Order 16: sin(theta) 0.160, 2theta 18.41 deg, relative intensity 0.0210
Order 17: sin(theta) 0.170, 2theta 19.58 deg, relative intensity 0.0014
Order 18: sin(theta) 0.180, 2theta 20.74 deg, relative intensity 0.2703
Order 19: sin(theta) 0.190, 2theta 21.91 deg, relative intensity 1.0000
Order 20: sin(theta) 0.200, 2theta 23.07 deg, relative intensity 0.0467
Order 21: sin(theta) 0.210, 2theta 24.24 deg, relative intensity 0.0072
Visible peak sines: 0.16000, 0.18001, 0.19000, 0.19999
Gap across nearly missing order: 0.02001 (dimensionless)
False period from that gap: 3.849 nm
Second stack: 5 cells of 0.420 nm + 14 cells of 0.400 nm
Second stack true, measured period: 7.700, 7.696 nm
Third stack: 5 cells of 0.410 nm + 6 cells of 0.400 nm
Third stack true, measured period: 4.450, 4.452 nm
Whole-film thickness: 154.0 nm
Whole-film fringe gap: 0.000500 (dimensionless)
Period range for gaps 0.0105 to 0.0095: 7.33 to 8.11 nm
Largest reading error: 0.41 nm
Rough electron density: 1700 per nm^3
Refraction decrement delta: 1.81e-05 (dimensionless)
Gap change from refraction, orders 19-20: -4.75e-06
Period error from refraction: 0.0037 nm
Rough relative wavelength spread: 0.25 percent
Period error from wavelength spread: 0.0192 nm
Rough thermal expansion: 1.0e-05 per K
Temperature change considered: 100 K
Period change from ordinary expansion alone: 0.0077 nm
PASS
```
